\section*{Snapback of an S-type core in parallel with an ohmic shell}

\section{Problem}

A threshold switch carries current through a narrow core and through the film around it, the shell. The two share their electrodes and hence the voltage $V$. A source fixes the total current $I$. The core alone has a static characteristic $V=U(x)$, a single-valued function of its own current $x$, made of three straight segments:
\begin{equation}
U(x)=
\begin{cases}
R_{\rm off}\,x, & 0\le x\le I_t,\\
V_t-R_n(x-I_t), & I_t\le x\le I_h,\\
V_h+R_{\rm on}(x-I_h), & x\ge I_h .
\end{cases}
\label{core}
\end{equation}
Here $I_h>I_t>0$, $V_t>V_h>0$ and $R_{\rm on}>0$. Continuity requires
\begin{equation}
R_{\rm off}=\frac{V_t}{I_t},\qquad R_n=\frac{V_t-V_h}{D},\qquad D\equiv I_h-I_t .
\label{cont}
\end{equation}
The positive number $R_n$ is the magnitude of the core's negative differential resistance. The shell is an ohmic resistance $R_s$.

Snapback means that, as $I$ is raised slowly, the voltage drops discontinuously at one value of $I$, and that on the way back it recovers at a lower value.

(a) For which $R_s$ does snapback occur? (b) At which currents does the voltage jump, and by how much? (c) What else is needed to observe a continuous curve when there is no snapback? (d) Apply the answers to square devices of side 3 and $10\,\mu$m that contain the same core.

The example has rough, round parameters in the regime of an electroformed transition-metal-oxide switch with TiN electrodes. The film thickness is $d=50$ nm, the core diameter 200 nm and the shell resistivity $\rho_s=50\ \Omega\,$cm. The core has $(I_t,V_t)=(0.4\ {\rm mA},1.2\ {\rm V})$, $(I_h,V_h)=(0.8\ {\rm mA},0.8\ {\rm V})$ and $R_{\rm on}=0.2$ k$\Omega$. Equation (\ref{cont}) then gives $R_{\rm off}=3$ k$\Omega$ and $R_n=0.4/0.4=1$ k$\Omega$.

\section{First estimate by scaling}

When the core switches, its voltage falls by about $V_t-V_h$. The shell then carries less current, by about $(V_t-V_h)/R_s$. Since the total is fixed, this current must enter the core, which needs an extra current $D$ to cross its falling segment. If the shell releases more than $D$, the crossing feeds itself. The estimated condition is
\begin{equation}
\frac{V_t-V_h}{R_s}\gtrsim D\quad\Longrightarrow\quad R_s\lesssim R_n .
\end{equation}
With $R_s\approx\rho_s d/L^2$ for a device of side $L$, and $\rho_sd=25$ k$\Omega\,\mu$m$^2$, the critical side is about $\sqrt{25/1}\,\mu{\rm m}=5\,\mu$m.

For the $10\,\mu$m device $R_s\approx0.25$ k$\Omega$. The shell carries most of the current, so switching should occur near $V_t/R_s\approx4.8$ mA. The drop should be about $V_t-V_h=0.4$ V, and the hysteresis about $(V_t-V_h)/R_s\approx1.6$ mA wide.

This argument compares only the ends of the segment. It does not show that intermediate states are unstable, nor where the system lands.

\section{Exact solution}

\subsection{Static states}

Kirchhoff's current law gives
\begin{equation}
I=F(x)\equiv x+\frac{U(x)}{R_s},\qquad
F'(x)=1+\frac{r}{R_s},\qquad r\equiv U'(x).
\label{F}
\end{equation}
Multiplied by $R_s$, the first relation reads $U(x)=R_s(I-x)$. The core therefore sees a voltage source $IR_s$ behind a series resistance $R_s$: the shell is the core's load line.

On the outer segments $r>0$ and $F$ rises. On the falling segment $r=-R_n$, so
\begin{equation}
F'=1-\frac{R_n}{R_s},\qquad
\frac{dV}{dI}=\frac{U'}{F'}=\frac{-R_n}{1-R_n/R_s}=-\frac{R_nR_s}{R_s-R_n}.
\label{slope}
\end{equation}

If $R_s>R_n$, $F$ rises everywhere. Each $I$ has one $x$ and one $V$, and $V(I)$ is a continuous S-type curve. Its falling part is steeper than the core's, and its slope tends to $-R_n$ as $R_s\to\infty$.

If $R_s<R_n$, $F$ rises to a maximum at $x=I_t$, falls to a minimum at $x=I_h$, and rises again. The extreme values are
\begin{equation}
I_{\uparrow}=I_t+\frac{V_t}{R_s},\qquad I_{\downarrow}=I_h+\frac{V_h}{R_s}.
\label{Iud}
\end{equation}
Between them each $I$ has three states. The middle branch has a positive slope $dV/dI$, although the core on it has a negative one.

\subsection{Which states are realized}

Three static states do not by themselves imply a jump; the motion must be known. Let the core conduct at each instant with its chord resistance $\rho(x)=U(x)/x>0$, where $x$ is now an internal state that follows the actual core current $i=V/\rho(x)$ with a lag $\tau$:
\begin{equation}
\tau\frac{dx}{dt}=\frac{V}{\rho(x)}-x .
\label{lag}
\end{equation}
At rest $i=x$ and $V=U(x)$, as required. Without capacitance, $I=V/\rho+V/R_s$, so the core current is $V/\rho=IR_s/(R_s+\rho)$. Inserting this and using $\rho x=U$,
\begin{equation}
\tau\frac{dx}{dt}=\frac{IR_s-xR_s-\rho x}{R_s+\rho}
=\frac{R_s\,[\,I-F(x)\,]}{R_s+\rho(x)} .
\label{flow}
\end{equation}
The prefactor is positive, so $x$ grows where $F(x)<I$ and shrinks where $F(x)>I$. States with $F'>0$ attract and states with $F'<0$ repel.

Take $R_s<R_n$ and raise $I$ slowly from zero. The state follows the first branch until $I=I_{\uparrow}$. Just above this current, $F(x)<I$ throughout the falling segment and up to the single remaining state on the third branch. By (\ref{flow}) $x$ must travel there. When $I$ is lowered, the state stays on the third branch down to $I_{\downarrow}$ and then returns to the first, because $F(0)=0<I_{\downarrow}$.

At $R_s=R_n$ the falling segment has $F'=0$: the curve is vertical and has no hysteresis. Once the voltage change at the upward jump is shown to be a drop, the answer to (a), for negligible capacitance, is
\begin{equation}
\boxed{\text{snapback}\iff R_s<R_n}
\end{equation}

\subsection{Size of the jumps}

From (\ref{Iud}) and $V_t-V_h=R_nD$, the hysteresis width is
\begin{equation}
W=I_{\uparrow}-I_{\downarrow}=\frac{V_t-V_h}{R_s}-D=D\,\frac{R_n-R_s}{R_s}.
\label{W}
\end{equation}
On the way up the landing point is $x=I_h+y$. There $F=I_{\downarrow}+y(1+R_{\rm on}/R_s)$, and this must equal $I_{\uparrow}$. Hence
\begin{equation}
y=\frac{WR_s}{R_s+R_{\rm on}}=D\,\frac{R_n-R_s}{R_s+R_{\rm on}} .
\label{y}
\end{equation}
The landing voltage is $V_h+R_{\rm on}y$, so the drop is
\begin{align}
\Delta V_{\uparrow}&=R_nD-R_{\rm on}y
=D\,\frac{R_n(R_s+R_{\rm on})-R_{\rm on}(R_n-R_s)}{R_s+R_{\rm on}}\nonumber\\
&=D\,\frac{R_s(R_n+R_{\rm on})}{R_s+R_{\rm on}}>0 .
\label{drop}
\end{align}
On the way down the landing point is $x=I_t-z$, where $F=I_{\uparrow}-z(1+R_{\rm off}/R_s)=I_{\downarrow}$. Thus $z=D(R_n-R_s)/(R_s+R_{\rm off})$. The voltage rises from $V_h$ to $V_t-R_{\rm off}z$, and the same algebra gives
\begin{equation}
\Delta V_{\downarrow}=R_nD-R_{\rm off}z=D\,\frac{R_s(R_n+R_{\rm off})}{R_s+R_{\rm off}} .
\label{rise}
\end{equation}

Two limits are instructive. As $R_s\to R_n$ from below, $\Delta V_\uparrow\to R_nD=V_t-V_h$ while $W\to0$: snapback begins with its full drop and no hysteresis. This follows from the straight segment. If the core's slope instead has an isolated steepest point, $F'$ first vanishes there, and the fold and its drop grow from zero. As $R_s\to0$ the drop vanishes in proportion to $R_s$ while $W$ grows as $1/R_s$. A strongly conducting shell thus hides the voltage signature but widens the hysteresis.

\subsection{Capacitance and the source}

With a capacitance $C$ across the device, (\ref{lag}) is joined by
\begin{equation}
C\frac{dV}{dt}=I-\frac{V}{R_s}-\frac{V}{\rho(x)} .
\end{equation}
To linearize about a static state, differentiate $\rho=U/x$, which gives $\rho'=(r-\rho)/x$. With $V=\rho x$,
\begin{equation}
\frac{\partial}{\partial x}\frac{V}{\rho}=-\frac{V\rho'}{\rho^2}=1-\frac r\rho .
\end{equation}
The matrix acting on $(\delta V,\delta x)$ is therefore
\begin{equation}
J=\begin{pmatrix}
-\dfrac1C\left(\dfrac1{R_s}+\dfrac1\rho\right) & -\dfrac1C\left(1-\dfrac r\rho\right)\\[2mm]
\dfrac1{\rho\tau} & -\dfrac r{\rho\tau}
\end{pmatrix}.
\end{equation}
In the determinant the terms $\pm r/\rho^2$ cancel, leaving
\begin{equation}
\det J=\frac{1+r/R_s}{\rho C\tau},\qquad
{\rm tr}\,J=-\frac{R_s+\rho}{R_s\rho C}-\frac r{\rho\tau}.
\label{dettr}
\end{equation}
A static state is stable when $\det J>0$ and ${\rm tr}\,J<0$. The outer branches, with $r>0$, satisfy both for every $C$. This is stability against small perturbations only. A jump is a large one, and when the landing point lies close to the corner at $I_h$ the state can overshoot it and oscillate: for the example core with $\tau=10$ ns, $R_s=0.97R_n$ and $C=100$ pF, a current $1\,\mu$A above $I_\uparrow$ gives a lasting swing of 0.43 V, whereas the state lands for 30 pF, or for $R_s=0.9R_n$. On the falling segment with $R_s<R_n$ the determinant is negative: one perturbation grows for every $C$, and no choice of capacitance stabilizes the middle branch.

For $R_s>R_n$ the determinant is positive, and setting $r=-R_n$ in ${\rm tr}\,J<0$ gives
\begin{equation}
C<\frac{\tau(R_s+\rho)}{R_nR_s}.
\label{Clim}
\end{equation}
Along the falling segment $U$ falls while $x$ rises, so $\rho$ is smallest at its end, where $\rho=V_h/I_h$. That value gives the limit for the whole segment.

A real source also has an output resistance $R_L$ and delivers $I_0-V/R_L$. Then $I_0=x+U/R_s+U/R_L$, and $R_s$ is replaced in the static condition by $R_sR_L/(R_s+R_L)$. For a device with $R_s>R_n$, a continuous curve needs $R_sR_L>R_n(R_s+R_L)$, or
\begin{equation}
R_L>\frac{R_nR_s}{R_s-R_n},
\label{RL}
\end{equation}
which is the magnitude of the device's own negative slope (\ref{slope}). Together, (\ref{Clim}) for a good current source and (\ref{RL}) answer (c).

\subsection{The two devices}

The core covers $\pi(0.1\,\mu{\rm m})^2=0.031\,\mu{\rm m}^2$, which is subtracted from the shell area. The critical side is $\sqrt{25+0.031}\,\mu{\rm m}=5.003\,\mu$m.

\emph{Side $3\,\mu$m.} Here $R_s=25/8.969=2.79$ k$\Omega>R_n$, so the curve is continuous. Its corners lie at $0.4+1.2/2.7875=0.830$ mA and $0.8+0.8/2.7875=1.087$ mA. The slope between them is $-1\times2.7875/1.7875=-1.56$ k$\Omega$, and by (\ref{RL}) the source needs an output resistance above 1.56 k$\Omega$ if the shell is ohmic. For an assumed lag $\tau=10$ ns,
\begin{equation}
C<10\ {\rm ns}\;\frac{2.7875+1}{1\times2.7875\ {\rm k}\Omega}=13.6\ {\rm pF}.
\end{equation}
The device's own capacitance, for a relative permittivity of 40, is 0.064 pF. A cable of 100 pF violates the condition. Integrating the equations with 100 pF at a constant 0.959 mA, the middle of the falling segment, gives an oscillation with a swing of 0.52 V and a period of 360 ns. The static S-curve exists but cannot be recorded in this way. Once started, the oscillation also persists some way onto the third branch, at least up to about 1.13 mA, although the static state there is locally stable.

\emph{Side $10\,\mu$m.} Here $R_s=25/99.97=0.2501$ k$\Omega<R_n$, and
\begin{align}
I_\uparrow&=0.4+4.80=5.20\ {\rm mA},\qquad I_\downarrow=0.8+3.20=4.00\ {\rm mA},\\
\Delta V_\uparrow&=0.4\,\frac{0.2501\times1.2}{0.4501}=0.267\ {\rm V},\\
\Delta V_\downarrow&=0.4\,\frac{0.2501\times4}{3.2501}=0.123\ {\rm V}.
\end{align}
On the way up the voltage falls from 1.2 to 0.933 V. The core current rises from 0.400 to 1.466 mA and the shell current falls from 4.798 to 3.732 mA. Each changes by 1.066 mA: the jump transfers current from shell to core.

The equations of motion were also integrated for ramps between 3 and 6 mA, each lasting $200\,\mu$s. With the device's own 0.71 pF the jumps came at 5.203 mA going up and 3.997 mA going down. With 100 pF they came at the same currents to within $1\,\mu$A. The offsets of 2 to $4\,\mu$A from the static values are in the direction of the ramp, as expected from a state that needs a finite time to leave a corner.

\section{Comparison of estimate and solution}

For the $10\,\mu$m device:
\begin{center}
\begin{tabular}{lcc}
 & estimate & solution\\
critical side ($\mu$m) & 5 & 5.003\\
upward switching current (mA) & 4.8 & 5.20\\
hysteresis width (mA) & 1.6 & 1.20\\
voltage drop (V) & 0.4 & 0.267
\end{tabular}
\end{center}

The estimated condition is exact in this model because the falling segment is straight, so its mean slope equals its local slope. For a curved core the estimate would use the mean slope, while $F'<0$ first occurs at the steepest point; snapback would then begin at a larger $R_s$ than estimated.

The switching current was low by the core's own $I_t$. The width was too large because the core absorbs $D$ while crossing; by (\ref{W}) the ratio of solution to estimate is $1-R_s/R_n=0.75$. The drop was too large because the core lands on its rising third branch, above $V_h$. The estimate of the drop is best near the critical size, and that of the width is best far above it.

\section{How far the model carries over to devices}

Volt-scale thresholds, currents below or near a milliampere and a core much narrower than the electrode are plausible for formed oxide switches. The shell resistivity is the least transferable input. It depends strongly on oxygen content, and $50\ \Omega\,$cm describes a markedly oxygen-deficient film. The critical side scales as $\sqrt{\rho_s}$, so a hundredfold resistivity moves it to about $50\,\mu$m. A core that widens with current is covered only as far as its static curve is still $U(x)$.

The largest neglected effect among those sized here is the shell's nonlinearity. For a shell current $g(V)$, (\ref{F}) becomes $I=x+g(U(x))$. On the falling segment $dI/dx=1-R_ng'(V)$, so folding requires $g'>1/R_n$ somewhere between $V_h$ and $V_t$. The differential conductance matters, not the ratio $g/V$.

Take hopping over 1 nm with activation energy 0.1 eV at 300 K. Let the shell's heat leave through the film itself (1 W/(m\,K)), 100 nm of insulator (1.4 W/(m\,K)) and a substrate (150 W/(m\,K)), whose spreading resistance is that of the $10\,\mu$m device. At 1.2 V, a field of 0.24 MV/cm, the shell warms by about 8 K. Heating and field together raise $g'$ to 1.46 times its ohmic value. The critical side shrinks from 5.0 to 4.1 $\mu$m (4.2 $\mu$m with the spreading resistance of the critical device itself, whose product with the area is smaller), and the switching currents of the large device move to about 5.9 and 4.2 mA. The hysteresis widens from 1.2 to 1.7 mA, but both devices stay on their sides of the boundary. These are static results with a fully warmed shell. A shell fed by isolated, field-ionized centres would need a different $g(V)$.

The TiN electrodes add resistance between core and shell. Let a core current $i$ spread from radius $a$ and be taken up uniformly out to $b$, so that $i(1-s^2/b^2)$ still flows at radius $s$. For sheet resistance $R_\square$, the potential difference between core edge and shell, averaged over the shell area and divided by $i$, is for $a\ll b$
\begin{equation}
\frac{R_\square}{2\pi}\int_a^b\!\left(1-\frac{s^2}{b^2}\right)^2\frac{ds}{s}
\simeq\frac{R_\square}{2\pi}\left(\ln\frac ba-\frac34\right).
\end{equation}
One factor in the square is the current still flowing; the other is the fraction of shell area beyond $s$. With $R_\square=20\ \Omega$, two electrodes, and $b=2.82\,\mu$m for the critical device, the sum is $16.5\ \Omega$, or 1.6\% of $R_n$. It adds to $R_s$ and slightly opposes snapback. Resistance in series with the whole device adds the same voltage $IR$ to every state at a given $I$. With an ideal current source it changes neither the condition nor the jumps; with a real source it adds to $R_L$ in (\ref{RL}).

Heat from the core also raises the shell's conductance. Let this heat, of power $xU$, leave through the insulator alone, whose thermal resistance times area is $\theta=100\ {\rm nm}/(1.4\ {\rm W/(m\,K)})$, and count the whole heated area as shell. The temperature rise integrated over the area is then $\theta xU$. With the relative change of conductivity per kelvin $\beta=0.1\ {\rm eV}/(k_BT^2)=0.013\ {\rm K}^{-1}$, the shell current gains, to first order, $\kappa xU^2$ with $\kappa=\beta\theta/(\rho_sd)=0.037\ {\rm V}^{-2}$. On the falling segment this adds
\begin{equation}
\kappa\frac{d(xU^2)}{dx}=\kappa U(U-R_nx)-\kappa R_nxU
\end{equation}
to $dI/dx$. The first term comes from the growing conductance and is 0.035 at threshold. The second comes from the falling voltage and takes back half of that, leaving 0.018. At the end of the segment the sum is $-0.024$. The correction is thus at most a few per cent; it opposes the fold near threshold and favours it near the end of the segment.

For this core and shell, a continuous S-curve therefore calls for a side below about $4\,\mu$m, a total capacitance below its limit, which is (\ref{Clim}) for the lag law (\ref{lag}), and a source with $1/R_L+g'(V)<1/R_n$ everywhere between $V_h$ and $V_t$. This is (\ref{RL}) with $1/R_s$ replaced by the differential conductance of the shell. For the $3\,\mu$m device with the warmed shell it raises the least output resistance from 1.56 to about 2.0 k$\Omega$, if the spreading resistance is that of the $3\,\mu$m device, for which $g'$ reaches 1.39 times its ohmic value. The capacitance limit depends on the assumed lag $\tau$ and also on the lag law, both of which have to be known for the device in question. A core temperature, for instance, follows the dissipated power rather than the current. Let the heat loss $q=xU(x)$ obey $\tau\,dq/dt=V^2/\rho-q$. As long as $q$ rises with $x$, the static states and the direction of motion between them are unchanged. At fixed $V$, however, a small deviation on the falling segment grows at the rate $2R_n/[(\rho-R_n)\tau]$ instead of $R_n/(\rho\tau)$, so the limit (\ref{Clim}) is multiplied by $(\rho-R_n)/(2\rho)$. For the $3\,\mu$m device this lowers it from 16 to 3.2 pF in the middle of the segment, and to zero at the end, where $\rho=R_n$ for this core. With such a lag law even the device's own 0.064 pF leaves about the last 1\% of the falling segment unstable, but the oscillation there is small: 9 and 6 mV in swing at static core currents of 0.797 and 0.799 mA, centred on the static voltage, and the third branch beyond is quiet again. A time-averaged measurement still follows the static curve. Most of the computed values are collected in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Core corners: 0.4 mA, 1.2 V and 0.8 mA, 0.8 V
Core Roff, Rn, Ron: 3.000, 1.000, 0.200 kohm
Film thickness 50 nm, core diameter 200 nm
Shell resistivity: 50 ohm cm
Field at threshold: 0.24 MV/cm
Core current density at threshold: 1.27e+06 A/cm2
Critical device side (ohmic shell): 5.003 um
Static states at Rs = 0.98 Rn and 1.02 Rn: 3, 1
Marginal Rs from Jacobian: 1.00000 kohm
SMALL device side 3 um: Rs = 2.7875 kohm
 composite slope in falling segment: -1.5594 kohm
 total current at corners: 0.8305, 1.0870 mA
 largest up/down voltage difference in ramps: 0.966 mV
 least source output resistance for smooth S: 1.5594 kohm
 core lag time 10 ns, own capacitance 63.8 fF
 capacitance limit over whole falling segment: 13.59 pF
 with 100 pF at 0.9587 mA: swing 0.522 V, period 359.8 ns
LARGE device side 10 um: Rs = 250.08 ohm
 slope of unstable middle branch: 333.5 ohm
 formula I_up, I_down, width: 5.1985, 3.9990, 1.1995 mA
 formula drop going up: 0.2667 V, landing at 0.9333 V
 formula rise going down: 0.1231 V, landing at 0.9231 V
 core current across upward jump: 0.4000 -> 1.4665 mA
 shell current across upward jump: 4.7985 -> 3.7320 mA
 ramp duration, one direction: 200 us
 ramp, C = 0.708 pF: jumps at 5.2026 (up), 3.9968 (down) mA
  voltage after jump: 0.9344 (up), 0.9212 (down) V
 ramp, C = 100.000 pF: jumps at 5.2025 (up), 3.9970 (down) mA
  voltage after jump: 0.9344 (up), 0.9214 (down) V
NEGLECTED EFFECTS
 temperature 300 K, shell activation energy 0.10 eV, hop 1 nm
 thermal conductivity film, insulator, substrate: 1.0, 1.4, 150 W/(m K)
 insulator below device: 100 nm
 shell self-heating at threshold voltage: 7.72 K
 differential shell conductance / ohmic value, maximum: 1.458
 critical side with heating and hopping: 4.144 um
 large device, corrected I_up, I_down: 5.870, 4.184 mA
 isolated-centre barrier top: 3.46 nm (optical permittivity 5)
 TiN resistivity 100 uohm cm, 50 nm: 20 ohm/square
 TiN core-to-shell resistance, critical device: 16.5 ohm = 1.65 % of Rn
 core-heated shell, growing-conductance part of dI/dx at threshold: 0.0354
\end{verbatim}
